# Stability limits and equal-energy temperature of tetragonal and orthorhombic BaTiO₃

## Problem

A single-domain BaTiO₃ crystal is free of stress, and its surface charge is fully compensated, so no macroscopic field acts. Its energy density, measured from the cubic state, is modelled by

$$
\begin{aligned}
G={}&a_1\sum_i P_i^2+a_{11}\sum_i P_i^4+a_{12}\sum_{i<j}P_i^2P_j^2+a_{111}\sum_i P_i^6\\
&+a_{112}\sum_i P_i^4\,(P_j^2+P_k^2)+a_{123}P_1^2P_2^2P_3^2 ,
\end{aligned}
$$

where $j,k$ are the two axes other than $i$. In SI units, with $T$ in kelvin, take

$$a_1=3.3\times10^5(T-381),\qquad a_{11}=4.7\times10^6(T-393)-2.0\times10^8,$$
$$a_{111}=-5.5\times10^7(T-393)+2.8\times10^9,$$
$$a_{12}=3.2\times10^8,\qquad a_{112}=4.5\times10^9,\qquad a_{123}=4.9\times10^9 .$$

These are rough, rounded values for a sixth-order description of BaTiO₃. The tetragonal state is $(0,0,P)$ and the orthorhombic state is $(0,p,p)$. Subscripts T and O label them.

1. At what temperature does the tetragonal state lose stability on cooling?
2. At what temperature does the orthorhombic state lose stability on heating toward the tetragonal state?
3. Where do the two states have equal energy, and where does that temperature lie in the window between the limits?
4. What uniform barrier separates the states at equal energy?

## Hints

**Hint 1.** Both states lie in the plane $P_1=0$. Use $s=P_2^2+P_3^2$ and $q=P_2^2P_3^2$. How does $G$ depend on $q$ at fixed $s$?

**Hint 2.** Rotate the polarization slightly away from each state. The same function of $s$ decides both stabilities.

**Hint 3.** At a limit you know $s$ without solving a quadratic. Put it into the condition for radial equilibrium.

**Hint 4.** For the order of the three temperatures, compare energies at the value of $s$ where $G$ does not depend on $q$.

## Full solution

### Reduction to two variables

Let $u=P_2^2$ and $v=P_3^2$, so that $s=u+v$ and $q=uv$. Then

$$u^2+v^2=s^2-2q,\qquad u^3+v^3=s^3-3sq,\qquad u^2v+uv^2=sq .$$

Substitution and collection of the terms in $q$ give

$$G=g(s)+qA(s),\qquad g(s)=a_1s+a_{11}s^2+a_{111}s^3,$$
$$A(s)=A_0+cs,\qquad A_0=a_{12}-2a_{11},\qquad c=a_{112}-3a_{111}.$$

Since $(u-v)^2\ge0$, the range is $0\le q\le s^2/4$. The tetragonal state is at the lower end and the orthorhombic state at the upper end.

### Radial equilibrium

For the tetragonal state, $g'(s)=a_1+2a_{11}s+3a_{111}s^2=0$. In the range used here $a_1<0$ and $a_{111}>0$, so there is one positive root:

$$s_{\rm T}=\frac{-a_{11}+\sqrt{a_{11}^2-3a_1a_{111}}}{3a_{111}} .$$

For the orthorhombic state, put $q=s^2/4$ and define

$$h(s)=g(s)+\frac{s^2A(s)}4=a_1s+\frac{2a_{11}+a_{12}}4s^2+\frac{a_{111}+a_{112}}4s^3 .$$

Setting $4h'(s)=4a_1+2(2a_{11}+a_{12})s+3(a_{111}+a_{112})s^2$ to zero gives

$$s_{\rm O}=\frac{-(2a_{11}+a_{12})+\sqrt{(2a_{11}+a_{12})^2-12a_1(a_{111}+a_{112})}}{3(a_{111}+a_{112})}.$$

Each derivative is negative below its positive root and positive above it. Thus $s_{\rm T}$ and $s_{\rm O}$ are the minima of $g$ and $h$ over positive $s$.

### Stability against rotation

Add a small component $P_2=\epsilon$ to the tetragonal state. Then $s=s_{\rm T}+\epsilon^2$ and $q=s_{\rm T}\epsilon^2$, so to order $\epsilon^2$

$$\Delta G=\left[g'(s_{\rm T})+s_{\rm T}A(s_{\rm T})\right]\epsilon^2=s_{\rm T}A(s_{\rm T})\,\epsilon^2 .$$

The direction $P_1$ gives the same stiffness by cubic symmetry. Mixed quadratic terms vanish because $G$ is even in each component. The tetragonal state is therefore stable when $A(s_{\rm T})>0$.

For the orthorhombic state, rotate by $\delta$ within the plane at fixed $s$. The components are $\sqrt s\,\sin(\pi/4+\delta)$ and $\sqrt s\,\cos(\pi/4+\delta)$, so

$$q=\frac{s^2}{4}\cos^2 2\delta\simeq\frac{s^2}{4}-s^2\delta^2,\qquad \Delta G=-s_{\rm O}^2A(s_{\rm O})\,\delta^2 .$$

This mode is stable when $A(s_{\rm O})<0$.

A component $P_1$ could also destabilize this state. The coefficient of $P_1^2$ is

$$a_1+a_{12}s_{\rm O}+\left(\frac{a_{112}}2+\frac{a_{123}}4\right)s_{\rm O}^2 .$$

It is about $2.3\times10^7$ J m/C² at the lower limit found below and $2.5\times10^7$ J m/C² at the upper one. All eigenvalues of the three-component Hessian were also positive for both states at 30 temperatures spread across the window.

Both limits thus occur at the same function of the coefficients, $s^*=-A_0/c$. They fall at different temperatures because $s_{\rm T}$ and $s_{\rm O}$ differ.

### Questions 1 and 2: the limits

At the tetragonal limit $s_{\rm T}=s^*$, hence $g'(s^*)=0$. Multiplication by $c^2$ gives

$$F_{\rm T}=a_1c^2-2a_{11}A_0c+3a_{111}A_0^2=0 .$$

At the orthorhombic limit $h'(s^*)=0$. Since $h'=g'+sA/2+cs^2/4$ and $A(s^*)=0$, the condition is

$$F_{\rm O}=F_{\rm T}+\frac{cA_0^2}4=0 .$$

Write $t=(T-300)/100$. The coefficients become

$$a_1=10^7(3.3t-2.673),\qquad a_{11}=10^8(4.7t-6.371),$$
$$a_{111}=10^9(7.915-5.5t),\qquad A_0=10^9(1.5942-0.94t),$$
$$c=10^{10}(1.65t-1.9245).$$

Every product in $F_{\rm T}$ then carries the factor $10^{27}$, and the extra term $cA_0^2/4$ in $F_{\rm O}$ carries $10^{28}$. Dividing both conditions by $10^{27}$ and expanding,

$$8.984t^3-19.296t^2+1.505t+11.354=0\quad\text{(tetragonal)},$$
$$12.629t^3-35.910t^2+26.408t-0.873=0\quad\text{(orthorhombic)}.$$

The real roots are $t=-0.6435$ and $t=0.0347$. Dividing them out leaves $t^2-2.791t+1.964$ and $t^2-2.809t+1.994$, whose discriminants are about $-0.06$ and $-0.09$. There are no other real roots, and

$$T_{\rm cool}=235.6\ {\rm K},\qquad T_{\rm heat}=303.5\ {\rm K}.$$

The signs confirm which side is stable. Below $T_{\rm cool}$, $F_{\rm T}<0$, so $g'(s^*)<0$ and $s^*<s_{\rm T}$. Because $c<0$ here, $A(s_{\rm T})=c(s_{\rm T}-s^*)<0$: the tetragonal state is unstable. Above $T_{\rm heat}$, $F_{\rm O}>0$, so $s^*>s_{\rm O}$ and $A(s_{\rm O})>0$: the orthorhombic state is unstable.

At the lower limit $s^*=0.07364$ C²/m⁴. The three terms of $g'(s^*)$, in units of $10^6$ J m/C², are

$$-47.97-138.38+186.35=0.00 .$$

The same limits follow from the eigenvalues of the full Hessian. A simulated sweep in 0.5 K steps gives a further test. At each step the state received kicks of $5\times10^{-5}$ C/m² in $P_1$ and $10^{-4}$ C/m² in $P_2$, then relaxed down the energy gradient. It jumped to an orthorhombic state at 235.5 K on cooling and to a tetragonal state at 303.5 K on heating.

### Question 3: equal energy

At $s^*$ we have $A=0$, so $g(s^*)=h(s^*)$. At the cooling limit $s_{\rm T}=s^*$, and therefore

$$G_{\rm T}=g(s^*)=h(s^*)>h(s_{\rm O})=G_{\rm O}.$$

The inequality is strict because $h'(s^*)=c(s^*)^2/4\ne0$ there. At the heating limit $s_{\rm O}=s^*$, and the same argument gives $G_{\rm O}=g(s^*)>g(s_{\rm T})=G_{\rm T}$. By continuity, the energies cross between the limits.

Solving $h(s_{\rm O})=g(s_{\rm T})$ by bisection gives $T_{\rm eq}=282.2$ K, or about 9 °C. There $s_{\rm T}=0.07119$ and $s_{\rm O}=0.09134$ C²/m⁴. In J/cm³, the quadratic, quartic and sextic contributions are

$$G_{\rm T}=-2.320-3.651+3.208=-2.76,$$
$$G_{\rm O}=-2.977-2.338+2.551=-2.76 .$$

The polarization magnitude changes from 26.7 to 30.2 µC/cm² on going from tetragonal to orthorhombic.

The maximum window is $303.5-235.6\simeq68$ K. It contains about 47 K of supercooling and 21 K of superheating. The equal-energy temperature lies 69% of the way up the window, about 13 K above its midpoint. Averaging the two stability limits would therefore misplace it in this model.

The energies show how the two ranges differ. At the cooling limit the orthorhombic state is lower by $4.718-4.053=0.66$ J/cm³. At the heating limit the tetragonal state is lower by $2.184-1.964=0.22$ J/cm³. The average rates of change of $G_{\rm O}-G_{\rm T}$ are 0.014 and 0.010 J/(cm³ K) over the two ranges. The threefold larger energy difference on cooling outweighs the faster change, so the supercooling range is longer.

The rhombohedral state $(r,r,r)$ is not the lowest state at any of the 30 temperatures tested in the window. Its energy equals that of the orthorhombic state at 201 K.

### Question 4: the barrier

An intermediate state with unequal, nonzero $P_2$ and $P_3$ must satisfy

$$\frac{\partial G}{\partial q}=A(s)=0,\qquad \frac{\partial G}{\partial s}=g'(s)+cq=0 .$$

Thus $s=s^*$ and $q^*=-g'(s^*)/c$. Its Hessian determinant in $(s,q)$ is

$$g''(s^*)\times0-c^2=-c^2<0 ,$$

so the state is a saddle. For $c\ne0$, this sixth-order model has no monoclinic minimum in the plane, and the polarization must jump. The saddle leaves the tetragonal end, $q^*=0$, at $T_{\rm cool}$ and reaches the orthorhombic end, $q^*=(s^*)^2/4$, at $T_{\rm heat}$.

Since $A(s^*)=0$, the saddle energy is $g(s^*)$. At equal energy $s^*=0.07942$ C²/m⁴, and the barrier is

$$g(s^*)-g(s_{\rm T})=-2.679+2.764=0.085\ {\rm J/cm^3}.$$

A direct search for the lowest ridge between the states in this plane gives the same value. The three-component Hessian has one negative eigenvalue at this saddle.

### The real crystal

In real BaTiO₃ this transition lies roughly near 280 K, with a hysteresis of roughly several kelvin in good crystals. Agreement of the equal-energy temperature is not an independent prediction, because coefficients of this kind are fitted to the observed transitions. Uniform switching is a poor assumption for a real crystal: the new phase can nucleate at surfaces, defects and domain walls. That can reduce a 68 K stability window to a hysteresis of several kelvin.

For a uniform jump, the barrier equals $40k_{\rm B}T$ in a cube of edge 12 nm. Thermal activation of a much larger region as one unit is therefore strongly suppressed. A nucleus also has costs that $G$ omits. With rough electrostrictive constants and a modulus of 100 GPa, the strain mismatch of an unaccommodated orthorhombic region has an energy scale of 3.3 J/cm³. This is the unrelaxed value at equal energy, and the shape of the nucleus changes it greatly. The principal mismatch strains are $-0.0050$, $-0.0009$ and $+0.0063$, close to an invariant-plane strain. In an isotropic medium with Poisson ratio 0.3, at the cooling limit, a sphere costs about 1.5 J/cm³, more than the 0.66 J/cm³ available there. A thin plate of the best orientation costs only about 0.09 J/cm³. That plate, however, has a normal polarization jump of about 11 µC/cm², and the best plate without bound charge costs about 1.6 J/cm³. Orientation alone does not remove both costs, so twins, a free surface or free charge matter. If the surrounding polarization were frozen and only a background relative permittivity of 10 responded, an unscreened jump of $P_3$ would have a scale of 16 J/cm³ and the larger jump of $P_2$ one of about 260 J/cm³. The polarization is not frozen: at equal energy the tetragonal state of this model has permittivities of about 180 along its axis and 4400 across it, which lower these scales to about 0.9 and 0.6 J/cm³. These are still comparable with the driving energy. These figures are scales, not bounds.

Changing one of the coefficients $a_1$ to $a_{112}$ by 2% shifts the cooling limit, equal-energy temperature and heating limit by at most 4.1, 2.6 and 2.1 K. For the real material, the decimals above therefore have no significance.

## Variation 1: a small field or stress

**How does a field $E$ along [001] move the equal-energy temperature?**

Add $-EP_3$ to $G$. Both states are stationary, so to first order their energies change by $-EP_{\rm T}$ and $-Ep$, where $P_{\rm T}=\sqrt{s_{\rm T}}$ and $p=\sqrt{s_{\rm O}/2}$. With $D=G_{\rm O}-G_{\rm T}$, equality requires

$$D'(T_{\rm eq})\,\delta T+E(P_{\rm T}-p)=0,\qquad \delta T=-\frac{E(P_{\rm T}-p)}{D'(T_{\rm eq})}.$$

Here $P_{\rm T}-p=26.68-21.37=5.31$ µC/cm² and $D'=0.0118$ J/(cm³ K). A field of 1 kV/cm contributes 0.00531 J/cm³, so $\delta T=-0.45$ K. Solving the equal-energy condition with the field included gives $-0.44$ K. The field favours the tetragonal state, which has the larger component along it.

For a tensile stress $\sigma$ along [001], replace $E(P_{\rm T}-p)$ by $\sigma(e_{33}^{\rm T}-e_{33}^{\rm O})$. With the rough constants $Q_{11}=0.11$ and $Q_{12}=-0.045$ m⁴/C²,

$$e_{33}^{\rm T}-e_{33}^{\rm O}=Q_{11}s_{\rm T}-\frac{(Q_{11}+Q_{12})s_{\rm O}}2=0.0049 .$$

A stress of 10 MPa then gives $\delta T\simeq-4$ K. A modest residual stress can matter more than a field of 1 kV/cm.

## Variation 2: stronger anisotropy

**Could an added anisotropic term turn the saddle into a monoclinic minimum?**

Add $k(q-q^*)^2$, with $q^*$ held at its equal-energy value. The term and its first derivatives vanish at the saddle, which therefore stays in place. The second derivative with respect to $q$ becomes $2k$, and the determinant becomes $2kg''(s^*)-c^2$. Since $g''(s^*)>0$, the point is a local minimum in the plane when

$$k>\frac{c^2}{2g''(s^*)}=8.8\times10^{10}\ {\rm J\,m^{13}/C^8}.$$

The three-component Hessian confirms this change: its lowest eigenvalue is negative at 0.99 of the threshold and positive at 1.01. The threshold applies to this point only. At 0.95 of it, the plane already has a monoclinic minimum elsewhere, with the polarization about 38° from the $P_3$ axis.

With $q^*=9.56\times10^{-4}$ C⁴/m⁸, the threshold term at the tetragonal end, $q=0$, is $k(q^*)^2=0.080$ J/cm³. This is close to the barrier of 0.085 J/cm³ but only about 3% of $|G_{\rm T}|$. Expanding the square shows what has been added: a constant, an eighth-order term $kq^2$, and a term $-2kq^*q$ that lowers $a_{12}$ by $1.7\times10^8$ J m⁵/C⁴, about half its value. The change in $a_{12}$ alone cannot create the minimum, because the energy keeps its sixth-order form. Nor does $kq^2$ alone at this temperature: with $k$ 5% above the threshold, the tetragonal state is the only minimum in the plane. The monoclinic minimum found here therefore needs both changes together. The full added term also moves the stability limits, because it changes $\partial G/\partial q$ at both end states. The numerical output below lists the coefficients and energies at all three temperatures.

## Table of computed values

```
Inputs: a1=3.3e5(T-381) J m/C2; a11=4.7e6(T-393)-2.0e8 J m5/C4
Inputs: a12=3.2e8 J m5/C4; a111=-5.5e7(T-393)+2.8e9 J m9/C6
Inputs: a112=4.5e9, a123=4.9e9 J m9/C6
Cubic-tetragonal equal-energy temperature: 392.1 K
Orthorhombic-rhombohedral equal-energy temperature: 201.0 K
T cooling limit, cubic / Hessian: 235.645 / 235.645 K
O heating limit, cubic / Hessian: 303.469 / 303.469 K
T-O equal energy, closed / numeric: 282.244 / 282.244 K
Maximum hysteresis window: 67.82 K
Supercooling range: 46.60 K
Superheating range: 21.22 K
Window midpoint: 269.56 K
Equal-energy position from cold end: 0.687
Sweep step: 0.5 K
Sweep jumps, cooling / heating: 235.5 / 303.5 K
cool: a1=-4.7967e+07 J m/C2, a11=-9.3957e+08 J m5/C4
cool: a111=1.1455e+10 J m9/C6
cool: A0=2.1991e+09 J m5/C4, c=-2.9864e+10 J m9/C6
cool: s_T=0.073639, s_O=0.103777, s*=0.073639 C2/m4
cool: G_T=-4.0532, G_O=-4.7179, G_R=-4.5164 J/cm3
equal: a1=-3.2589e+07 J m/C2, a11=-7.2055e+08 J m5/C4
equal: a111=8.8916e+09 J m9/C6
equal: A0=1.7611e+09 J m5/C4, c=-2.2175e+10 J m9/C6
equal: s_T=0.071187, s_O=0.091337, s*=0.079419 C2/m4
equal: G_T=-2.7638, G_O=-2.7638, G_R=-2.4413 J/cm3
heat: a1=-2.5585e+07 J m/C2, a11=-6.2080e+08 J m5/C4
heat: a111=7.7242e+09 J m9/C6
heat: A0=1.5616e+09 J m5/C4, c=-1.8673e+10 J m9/C6
heat: s_T=0.069473, s_O=0.083630, s*=0.083630 C2/m4
heat: G_T=-2.1838, G_O=-1.9636, G_R=-1.6480 J/cm3
At equal energy: |P_T|=26.68, |P_O|=30.22 uC/cm2
O component p at equal energy: 21.37 uC/cm2
Barrier, formula / ridge: 0.08481 / 0.08481 J/cm3
Saddle q: 9.56417e-04 C4/m8; upper end s*^2/4: 1.57686e-03 C4/m8
Extra-anisotropy threshold k: 8.794e+10 J m13/C8
Random potentials without monoclinic minimum: 60
Slope of G_O-G_T at equal energy: 0.01180 J/(cm3 K)
Largest 2% coefficient shifts, cool/equal/heat: 4.1/2.6/2.1 K
Shift by 1 kV/cm along [001], first order / direct: -0.450 / -0.444 K
Rough Q11, Q12, Q44: 0.11, -0.045, 0.06 m4/C2; modulus: 100 GPa
First-order shift by 10 MPa tension along [001]: -4.12 K
Unaccommodated elastic energy scale: 3.32 J/cm3
Unscreened P3-jump energy scale (background permittivity 10): 15.9 J/cm3
Cube edge for uniform barrier of 40 kT: 12.2 nm
```
